**Neutrality shifts as Lagrange multipliers: forces in a six-atom chain**

In an orthogonal tight-binding bond model with strictly neutral atoms, the force on atom $k$ is $F_k=-\sum_{j\ne k}[2\rho_{kj}h'(r_{kj})+\phi'(r_{kj})](x_k-x_j)/r_{kj}$. Here $\rho$ is the density matrix including spin, $h$ the hopping, $\phi$ the pair repulsion and $x$ the positions. The program minimizes the energy directly over neutral density matrices, with no shifts in the Hamiltonian. It asserts that the resulting energy, multipliers and numerical slopes agree with the shifted-level solution and the force formula; the largest force mismatch printed is $7.8\times10^{-7}$ eV/Å. It also asserts the linear-response slopes of the shifts and the false force obtained by differentiating the shifted band energy without its subtraction. The output shows that this false force depends on which atom fixes the zero of the shifts, changing on atom 1 from −1.83 to +0.91 eV/Å. Further assertions cover frozen shifts, a finite charging energy and a non-orthogonal basis, where the shifted levels enter explicitly through the slope of the overlap.

## Check in Python

```python
"""
Result under test: in an orthogonal tight-binding bond model with strict local
charge neutrality, the on-site shifts are Lagrange multipliers, and the force is
  F_k = -sum_j [2 rho_kj h'(r_kj) + phi'(r_kj)] * sign(x_k - x_j),
with no term from the motion of the shifts.
Symbols: x positions (angstrom); h hopping and phi pair repulsion (eV);
rho density matrix including both spins; q site charges in electrons;
levels = free-atom levels + shifts (eV). Each atom brings one electron.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import minimize, root

POSITIONS = np.array([0.0, 2.3, 5.0, 7.4, 10.3, 12.6])
LEVELS = np.array([0.0, 0.0, -1.0, 0.0, 0.0, 0.5])
R0 = 2.5
HOP0, HOP_LENGTH = -1.5, 1.25
REP0, REP_LENGTH = 1.0, 0.6
OVERLAP0 = 0.1          # used only to size the neglect of overlap
N_ATOMS = len(POSITIONS)
N_OCC = N_ATOMS // 2
IDENTITY = np.eye(N_ATOMS)
STEP = 1e-3             # displacement for numerical slopes, angstrom


def pair_matrix(x, amplitude, length):
    r = np.abs(x[:, None] - x[None, :])
    return amplitude * np.exp(-(r - R0) / length) * (1 - IDENTITY)


def hopping(x):
    return pair_matrix(x, HOP0, HOP_LENGTH)


def repulsion(x):
    return 0.5 * pair_matrix(x, REP0, REP_LENGTH).sum()


def directions(x):
    return np.sign(x[:, None] - x[None, :])


def ground_state(x, levels, overlap0=0.0):
    """Eigenvalues, orbitals, density matrix and (Mulliken) charges."""
    s = IDENTITY + pair_matrix(x, overlap0, HOP_LENGTH)
    h = hopping(x) + 0.5 * (levels[:, None] + levels[None, :]) * s
    values, vectors = eigh(h, s)
    occupied = vectors[:, :N_OCC]
    rho = 2 * occupied @ occupied.T
    return values, vectors, rho, (rho * s).sum(axis=1)


def physical_energy(x, rho, q):
    """Energy relative to neutral free atoms; contains no shifts."""
    return (rho * hopping(x)).sum() + LEVELS @ (q - 1) + repulsion(x)


def neutral_levels(x, overlap0=0.0):
    """Levels giving one electron per atom; the shift of atom 1 is zero."""
    def full(y):
        return np.concatenate(([LEVELS[0]], y))

    def excess(y):
        return ground_state(x, full(y), overlap0)[3][1:] - 1
    start = np.full(N_ATOMS - 1, LEVELS[0])
    found = root(excess, start, options={"xtol": 1e-13})
    assert np.max(np.abs(excess(found.x))) < 1e-9
    return full(found.x)


def force_parts(x, rho):
    """Pushes on atom k (row) from atom j (column): bond and repulsion."""
    bond = 2 * rho * hopping(x) / HOP_LENGTH * directions(x)
    core = pair_matrix(x, REP0, REP_LENGTH) / REP_LENGTH * directions(x)
    return bond, core


def bond_force(x, rho):
    bond, core = force_parts(x, rho)
    return (bond + core).sum(axis=1)


def numerical_force(energy, x):
    return np.array([-(energy(x + STEP * e) - energy(x - STEP * e))
                     / (2 * STEP) for e in IDENTITY])


def biggest(a):
    return np.max(np.abs(a))


# Free chain and neutral chain
free = ground_state(POSITIONS, LEVELS)
free_energy = physical_energy(POSITIONS, free[2], free[3])
free_force = bond_force(POSITIONS, free[2])
levels = neutral_levels(POSITIONS)
shifts = levels - LEVELS
values, vectors, rho, charges = ground_state(POSITIONS, levels)
energy = physical_energy(POSITIONS, rho, charges)
force = bond_force(POSITIONS, rho)


def free_chain_energy(x):
    state = ground_state(x, LEVELS)
    return physical_energy(x, state[2], state[3])


assert biggest(numerical_force(free_chain_energy, POSITIONS) - free_force) < 2e-5
assert energy > free_energy
assert biggest(force - free_force) > 1e-2   # shifts act through bond orders

# Direct constrained minimum over density matrices, with no shifts anywhere
OCC, VIRT = free[1][:, :N_OCC], free[1][:, N_OCC:]


def constrained_minimum(x, start):
    h0 = np.diag(LEVELS) + hopping(x)

    def projector(t):
        orbitals = OCC + VIRT @ t.reshape(N_ATOMS - N_OCC, N_OCC)
        metric = np.linalg.inv(orbitals.T @ orbitals)
        return orbitals, metric, orbitals @ metric @ orbitals.T

    def gradient(t, operator):
        orbitals, metric, p = projector(t)
        g = VIRT.T @ (IDENTITY - p) @ operator @ orbitals @ metric
        return 4 * g.ravel()

    def electronic(t):
        return 2 * np.sum(projector(t)[2] * h0)

    def excess(t):
        return 2 * np.diag(projector(t)[2])[1:] - 1

    def excess_gradient(t):
        return np.array([gradient(t, np.diag(e)) for e in IDENTITY[1:]])

    best = minimize(electronic, start, jac=lambda t: gradient(t, h0),
                    method="SLSQP",
                    constraints={"type": "eq", "fun": excess,
                                 "jac": excess_gradient},
                    options={"ftol": 1e-13, "maxiter": 500})
    assert biggest(excess(best.x)) < 1e-8
    multipliers = np.linalg.lstsq(excess_gradient(best.x).T,
                                  -gradient(best.x, h0), rcond=None)[0]
    total = electronic(best.x) - LEVELS.sum() + repulsion(x)
    return total, np.concatenate(([0.0], multipliers)), best.x


direct_energy, multipliers, t_best = constrained_minimum(
    POSITIONS, np.zeros(N_OCC * (N_ATOMS - N_OCC)))
assert abs(direct_energy - energy) < 1e-7
assert biggest(multipliers - shifts) < 1e-4
direct_force = numerical_force(
    lambda x: constrained_minimum(x, t_best)[0], POSITIONS)
assert biggest(direct_force - force) < 1e-4


# The Lagrangian: concave in the shifts, and its frozen-shift slope is the force
def lagrangian(x, site_levels):
    band = 2 * ground_state(x, site_levels)[0][:N_OCC].sum()
    return band - site_levels.sum() + repulsion(x)


assert abs(lagrangian(POSITIONS, levels) - energy) < 1e-8
random = np.random.default_rng(1)
for trial in random.normal(size=(20, N_ATOMS)):
    assert lagrangian(POSITIONS, levels + trial) < energy
    probe = levels + 0.3 * trial
    slope = np.array([(lagrangian(POSITIONS, probe + 1e-4 * e)
                       - lagrangian(POSITIONS, probe - 1e-4 * e)) / 2e-4
                      for e in IDENTITY])
    assert biggest(slope - (ground_state(POSITIONS, probe)[3] - 1)) < 1e-5
assert biggest(numerical_force(lambda x: lagrangian(x, levels), POSITIONS)
               - force) < 2e-5

# Linear response of charges and shifts to atomic displacements
denominators = values[:N_OCC, None] - values[None, N_OCC:]
products = vectors[:, :N_OCC, None] * vectors[:, None, N_OCC:]
chi = 4 * np.einsum("iov,jov->ij", products, products / denominators)
hop_slope = -hopping(POSITIONS) / HOP_LENGTH * directions(POSITIONS)
charge_slope = np.zeros((N_ATOMS, N_ATOMS))     # d q_i / d x_k, shifts frozen
for k in range(N_ATOMS):
    dh = np.zeros((N_ATOMS, N_ATOMS))
    dh[k, :] = hop_slope[k]
    dh[:, k] = hop_slope[k]
    coupling = vectors[:, :N_OCC].T @ dh @ vectors[:, N_OCC:]
    charge_slope[:, k] = 4 * np.einsum("iov,ov->i", products,
                                       coupling / denominators)
shift_slope = np.zeros((N_ATOMS, N_ATOMS))      # d shift_i / d x_k
shift_slope[1:] = -np.linalg.solve(chi[1:, 1:], charge_slope[1:])
numerical_shift_slope = np.array(
    [(neutral_levels(POSITIONS + STEP * e) - neutral_levels(POSITIONS - STEP * e))
     / (2 * STEP) for e in IDENTITY]).T
assert biggest(shift_slope - numerical_shift_slope) < 2e-5

# False force from differentiating the band energy without its subtraction
false_first = -shift_slope.sum(axis=0)
false_last = -(shift_slope - shift_slope[-1]).sum(axis=0)


def uncorrected_band(x, reference):
    e = neutral_levels(x)
    e = e - (e[reference] - LEVELS[reference])
    return 2 * ground_state(x, e)[0][:N_OCC].sum() + repulsion(x)


for reference, false_part in ((0, false_first), (N_ATOMS - 1, false_last)):
    measured = numerical_force(lambda x: uncorrected_band(x, reference), POSITIONS)
    assert biggest(measured - force - false_part) < 5e-5
assert biggest(false_first) > 1e-3
assert biggest(false_first - false_last) > 1e-3


# Frozen shifts combined with the physical energy: charge drift spoils the slope
def frozen_energy(x):
    state = ground_state(x, levels)
    return physical_energy(x, state[2], state[3])


drift_part = shifts @ charge_slope
assert biggest(numerical_force(frozen_energy, POSITIONS)
               - force - drift_part) < 5e-5
assert biggest(drift_part) > 1e-3

# Nearest-neighbour hopping with equal levels is neutral without any shifts
near = np.diag(np.diag(hopping(POSITIONS), 1), 1)
near_orbitals = np.linalg.eigh(near + near.T)[1][:, :N_OCC]
assert biggest(2 * (near_orbitals ** 2).sum(axis=1) - 1) < 1e-10


# Finite charging energy U instead of strict neutrality
def finite_u_state(x, u):
    def residual(d):
        return ground_state(x, LEVELS + d)[3] - 1 - d / u
    start = LEVELS.mean() - LEVELS
    found = root(residual, start, options={"xtol": 1e-13})
    assert biggest(residual(found.x)) < 1e-9
    return ground_state(x, LEVELS + found.x)


def finite_u_energy(x, u):
    state = finite_u_state(x, u)
    return (physical_energy(x, state[2], state[3])
            + 0.5 * u * np.sum((state[3] - 1) ** 2))


u_results = []
for u in (10.0, 100.0):
    state = finite_u_state(POSITIONS, u)
    u_force = bond_force(POSITIONS, state[2])
    measured = numerical_force(lambda x: finite_u_energy(x, u), POSITIONS)
    assert biggest(measured - u_force) < 5e-5
    u_results.append((u, biggest(state[3] - 1), biggest(u_force - force)))
assert u_results[1][1] < 0.5 * u_results[0][1]
assert u_results[1][2] < 0.5 * u_results[0][2]

# Overlap with Mulliken neutrality: shifted levels now enter explicitly
s_levels = neutral_levels(POSITIONS, OVERLAP0)
s_values, s_vectors, s_rho, s_charges = ground_state(
    POSITIONS, s_levels, OVERLAP0)
s_occ = s_vectors[:, :N_OCC]
weighted = 2 * (s_occ * s_values[:N_OCC]) @ s_occ.T
s_slope = (-pair_matrix(POSITIONS, OVERLAP0, HOP_LENGTH) / HOP_LENGTH
           * directions(POSITIONS))


def overlap_force(site_levels):
    mean_level = 0.5 * (site_levels[:, None] + site_levels[None, :])
    return -2 * ((mean_level * s_rho - weighted) * s_slope).sum(axis=1)


def overlap_energy(x):
    state = ground_state(x, neutral_levels(x, OVERLAP0), OVERLAP0)
    return physical_energy(x, state[2], state[3])


s_bond = bond_force(POSITIONS, s_rho)
s_force = s_bond + overlap_force(s_levels)
s_measured = numerical_force(overlap_energy, POSITIONS)
assert biggest(s_measured - s_force) < 5e-5
assert biggest(s_measured - s_bond) > 1e-3
assert biggest(s_measured - s_bond - overlap_force(LEVELS)) > 1e-3

# Thermal excitation across the gap
gap = values[N_OCC] - values[N_OCC - 1]
kt = constants.k * 300 / constants.e
excited = 2 / (np.exp(gap / (2 * kt)) + 1)
assert gap > 20 * kt
to_nn = constants.e / constants.angstrom * 1e9


def show(label, data, unit, digits=4):
    text = " ".join(f"{v + 0.0:.{digits}f}" for v in np.atleast_1d(data))
    print(f"{label}: {text} {unit}")


print("Lists run over atoms 1 to 6 unless stated")
show("positions", POSITIONS, "A", 1)
show("free-atom levels", LEVELS, "eV", 1)
show("reference distance", R0, "A", 1)
show("hopping at reference distance", HOP0, "eV", 2)
show("hopping decay length", HOP_LENGTH, "A", 2)
show("repulsion at reference distance", REP0, "eV", 2)
show("repulsion decay length", REP_LENGTH, "A", 2)
show("charges without shifts", free[3], "electrons")
show("neutrality shifts, atom 1 as zero", shifts, "eV")
show("multipliers from direct minimum", multipliers, "eV")
show("nearest bond orders, free", np.diag(free[2], 1), "(5 bonds)")
show("nearest bond orders, neutral", np.diag(rho, 1), "(5 bonds)")
show("energy without neutrality", free_energy, "eV", 5)
show("energy with neutrality", energy, "eV", 5)
show("energy from direct minimum", direct_energy, "eV", 5)
show("cost of neutrality", energy - free_energy, "eV", 5)
show("force without neutrality", free_force, "eV/A")
show("bond-model force, neutral", force, "eV/A")
show("slope of direct minimum, neutral", direct_force, "eV/A")
show("bond-model force, neutral", force * to_nn, "nN")
print(f"largest force mismatch: {biggest(direct_force - force):.1e} eV/A")
print("Force on atom 3, neighbour by neighbour:")
bond_part, core_part = force_parts(POSITIONS, rho)
for j in range(N_ATOMS):
    if j != 2:
        print(f" from {j + 1}: r={abs(POSITIONS[2] - POSITIONS[j]):.1f} A,"
              f" h={hopping(POSITIONS)[2, j]:.4f} eV, rho={rho[2, j]:.4f},"
              f" bond={bond_part[2, j]:.4f}, rep={core_part[2, j]:.4f} eV/A")
show("shift slopes when atom 3 moves", shift_slope[:, 2], "eV/A")
show("false force, atom 1 as zero", false_first, "eV/A")
show("false force, atom 6 as zero", false_last, "eV/A")
show("error from frozen-shift energy", drift_part, "eV/A")
for u, charge_error, force_error in u_results:
    show(f"U={u:.0f} eV: largest charge error", charge_error, "electrons")
    show(f"U={u:.0f} eV: largest force change", force_error, "eV/A")
show("trial overlap at reference distance", OVERLAP0, "", 2)
show("largest explicit overlap force", biggest(overlap_force(s_levels)), "eV/A")
show("largest total force change by overlap", biggest(s_force - force), "eV/A")
show("gap of neutral chain", gap, "eV")
show("thermal energy at 300 K", kt, "eV", 5)
print(f"electrons in lowest empty level at 300 K: {excited:.1e}")
print("all tests passed")
```

Output:

```
Lists run over atoms 1 to 6 unless stated
positions: 0.0 2.3 5.0 7.4 10.3 12.6 A
free-atom levels: 0.0 0.0 -1.0 0.0 0.0 0.5 eV
reference distance: 2.5 A
hopping at reference distance: -1.50 eV
hopping decay length: 1.25 A
repulsion at reference distance: 1.00 eV
repulsion decay length: 0.60 A
charges without shifts: 1.0720 0.9491 1.3084 0.7582 1.1029 0.8094 electrons
neutrality shifts, atom 1 as zero: 0.0000 -0.1440 0.9007 -0.0599 -0.1050 -0.5005 eV
multipliers from direct minimum: 0.0000 -0.1440 0.9007 -0.0599 -0.1050 -0.5005 eV
nearest bond orders, free: 0.9399 0.3347 0.8406 0.3578 0.9224 (5 bonds)
nearest bond orders, neutral: 0.9317 0.3604 0.8896 0.3170 0.9473 (5 bonds)
energy without neutrality: -6.02618 eV
energy with neutrality: -5.83074 eV
energy from direct minimum: -5.83074 eV
cost of neutrality: 0.19543 eV
force without neutrality: 0.2570 -0.8609 0.7272 -0.3841 0.5430 -0.2822 eV/A
bond-model force, neutral: 0.2563 -0.7787 0.7996 -0.6276 0.6624 -0.3120 eV/A
slope of direct minimum, neutral: 0.2563 -0.7787 0.7996 -0.6276 0.6624 -0.3120 eV/A
bond-model force, neutral: 0.4106 -1.2477 1.2812 -1.0056 1.0613 -0.4998 nN
largest force mismatch: 7.8e-07 eV/A
Force on atom 3, neighbour by neighbour:
 from 1: r=5.0 A, h=-0.2030 eV, rho=-0.0000, bond=0.0000, rep=0.0258 eV/A
 from 2: r=2.7 A, h=-1.2782 eV, rho=0.3604, bond=-0.7370, rep=1.1942 eV/A
 from 4: r=2.4 A, h=-1.6249 eV, rho=0.8896, bond=2.3129, rep=-1.9689 eV/A
 from 5: r=5.3 A, h=-0.1597 eV, rho=-0.0000, bond=-0.0000, rep=-0.0157 eV/A
 from 6: r=7.6 A, h=-0.0254 eV, rho=-0.2806, bond=-0.0114, rep=-0.0003 eV/A
shift slopes when atom 3 moves: 0.0000 0.2333 -0.1523 -0.3833 0.0036 0.0015 eV/A
false force, atom 1 as zero: -1.8317 2.2960 0.2971 -0.4372 0.5834 -0.9077 eV/A
false force, atom 6 as zero: 0.9050 -0.4560 0.3063 -0.4181 -2.1665 1.8293 eV/A
error from frozen-shift energy: -0.0098 -0.0509 0.0372 0.0477 0.0144 -0.0387 eV/A
U=10 eV: largest charge error: 0.0594 electrons
U=10 eV: largest force change: 0.0347 eV/A
U=100 eV: largest charge error: 0.0083 electrons
U=100 eV: largest force change: 0.0037 eV/A
trial overlap at reference distance: 0.10 
largest explicit overlap force: 0.2641 eV/A
largest total force change by overlap: 0.5699 eV/A
gap of neutral chain: 1.9187 eV
thermal energy at 300 K: 0.02585 eV
electrons in lowest empty level at 300 K: 1.5e-16
all tests passed
```
